# Overlap of PAW valence states with frozen core orbitals, part 3

For a vanadium-like model atom, we compute the overlap $S=\langle c|\psi\rangle$ of frozen 2p and 3p cores $c=r^{-1}u_cY_{lm}$ with the PAW valence function (Gaussian units)

$$\psi=\tilde\psi+\sum_b\sum_i\left(\phi_i^b-\tilde\phi_i^b\right)P_i^b,\qquad P_i^b=\langle\tilde p_i^b|\tilde\psi\rangle. \tag{2}$$

Partial waves $\phi_i^b$ and smooth $\tilde\phi_i^b$ agree outside sphere $\Omega_b$; $\langle\tilde{p}_i^b|\tilde\phi_j^b\rangle=\delta_{ij}$. Atom $a$, at the origin, drops its label; "in" and "out" refer to $\Omega_a$, radius $r_c$; $\psi^1=\sum_i\phi_iP_i$, $\tilde\psi^1=\sum_i\tilde\phi_iP_i$. Assumptions: (A) $\langle{c}|\phi_i\rangle=0$ over all space; (B) $\tilde\psi=\tilde\psi^1$ in $\Omega_a$; (C) $c=0$ outside.

$$\text{(A), (B), (C)}\quad\Longrightarrow\quad S=0. \tag{8}$$

$$\text{(A)}:\quad S=\langle c|\tilde\psi-\tilde\psi^1\rangle_{\rm in}+\langle c|\psi-\psi^1\rangle_{\rm out}, \tag{9}$$

$$\text{(A), (B)}:\quad S=\langle c|\psi-\psi^1\rangle_{\rm out}. \tag{10}$$

Equivalently to (9),

$$S=\Big\langle c\Big|\,1-\sum_i|\tilde\phi_i\rangle\langle\tilde p_i|\,\Big|\tilde\psi\Big\rangle+\sum_{b\neq a}\sum_j\langle c|\phi_j^b-\tilde\phi_j^b\rangle P_j^b. \tag{19}$$

$$\left|\langle c|\phi_j^b-\tilde\phi_j^b\rangle\right|\le\sqrt{Q_b}\;\|\phi_j^b-\tilde\phi_j^b\|,\qquad Q_b=\int_{\Omega_b}|c|^2\,d^3r. \tag{20}$$

For radial waves $u_i$ at energies $\varepsilon_i$ and core level $\varepsilon_c$,

$$W_i\equiv\langle c|\phi_i\rangle_{\rm in}=-\langle c|\phi_i\rangle_{\rm out}=\frac{\hbar^2}{2m}\,\frac{u_i(r_c)u_c'(r_c)-u_c(r_c)u_i'(r_c)}{\varepsilon_i-\varepsilon_c}, \tag{15}$$

and, under (B),

$$S=\langle c|\psi\rangle_{\rm out}+\sum_iW_iP_i. \tag{16}$$

After

$$Q_{\rm out}=\langle c|c\rangle_{\rm out} \tag{17}$$

came the orthogonalization to a confined core, $\phi_i\to\phi_i-c_{\text{conf}}\langle{c_{\text{conf}}}|\phi_i\rangle$.

For an eigenstate $\psi$ (radial part $u$, energy $\varepsilon$) of $H=-(\hbar^2/2m)\nabla^2+V+\delta{V}$,

$$S=\frac{\langle c|\delta V|\psi\rangle}{\varepsilon-\varepsilon_c}. \tag{21}$$

If $\delta{V}=0$ in $\Omega_a$,

$$|S|\le\frac{\sqrt{Q_{\rm out}}\;\|\delta V\psi\|}{\varepsilon-\varepsilon_c}. \tag{26}$$

If also $\varepsilon_1=\varepsilon$, then $u=Pu_1$ inside; outside, $D=u-Pu_1$ obeys, with $V_l=V+\hbar^2l(l+1)/2mr^2$,

$$D(r_c)=0,\qquad D'(r_c)=0. \tag{22}$$

$$-\frac{\hbar^2}{2m}D''+(V_l-\varepsilon)D=-\delta V\,u. \tag{23}$$

Multiplying by $u_c$ and integrating by parts gives

$$\int_{r_c}^\infty u_cD\,dr=\frac{1}{\varepsilon-\varepsilon_c}\int_{r_c}^\infty u_c\,\delta V\,u\,dr, \tag{24}$$

and, for $\delta{V}\approx\gamma{x^n}$, $x=r-r_c$, $\kappa_c=\sqrt{2m|\varepsilon_c|}/\hbar$, constant $u$ and $\varepsilon-\varepsilon_c\approx|\varepsilon_c|$,

$$\frac{S}{\langle c|\psi\rangle_{\rm out}}\approx\frac{n!\,\gamma/\kappa_c^{\,n}}{|\varepsilon_c|}, \tag{25}$$

The relaxed core $c'$ is the core eigenstate of $H$, at $\varepsilon_c'$; $S_n$ are overlaps of $c$ with the others, at $\varepsilon_n$; $\lambda=\|c'-c\|$.

$$S=-\langle c'-c|\psi\rangle. \tag{27}$$

$$\sum_n|S_n|^2=\lambda^2-\tfrac14\lambda^4. \tag{28}$$

With $\Pi$ projecting onto the span of $c,\psi$ and $H_{cc}=\langle{c}|H|c\rangle$,

$${\rm Tr}(\Pi H)-(H_{cc}+\varepsilon)=\frac{-2\varepsilon S^2+S^2(H_{cc}+\varepsilon)}{1-S^2}=-\frac{S^2(\varepsilon-H_{cc})}{1-S^2}. \tag{31}$$

The model has $r_c=2.3\,a_0$,

$$V(r)=-\frac{e^2}{r}\left[1+\frac{Z-1}{\eta\,(\exp(r/d)-1)+1}\right],\qquad Z=23,\quad d=a_0,\quad \eta=3.6, \tag{32}$$

$$\delta V=-V_1s^2\exp[2(1-s)],\qquad s=\frac{r-r_c}{b}\quad(r>r_c), \tag{33}$$

$\delta{V}=0$ inside, $V_1=0.3\,e^2/a_0$, $b=2.5\,a_0$ (output: $\eta$ is H, $V_1$ is A). $\psi$ is the third p level, $\varepsilon=-0.355536\,e^2/a_0$. Radial functions start positive; $u_i$ have unit norm inside. Smooth functions inside are $\alpha_2r^2+\alpha_4r^4+\alpha_6r^6$, matched in value, slope and curvature at $r_c$; projectors are built from $(1-r^2/r_c^2)^2\tilde{u}_j$. Two-wave sets: first (output A), energies $\varepsilon$ and $0.5\,e^2/a_0$; second (output B), $\varepsilon_{4p}=-0.152258\,e^2/a_0$ and $0.5\,e^2/a_0$.

**The complete set.** The matching conditions are linear in value, slope and curvature, and $u=Pu_1$ inside, so the smooth valence function equals $P\tilde u_1$ and (B) is exact. The projections come out as $P_1=0.187202$ and $|P_2|=6\times10^{-13}$. Since $u_1$ has unit norm in the sphere, $P_1^2=0.035045$ must be the weight of $\psi$ inside, and the printed $\langle\psi|\psi\rangle_{\rm in}$ is $0.035045$.

On the sphere $u_1=1.394643$ and $u_1'=1.088250$, while the 3p core has $u_c=-0.176122$ and $u_c'=0.292642$, in units $a_0^{-1/2}$ and $a_0^{-3/2}$. The energy difference is $\varepsilon-\varepsilon_c=(-0.355536+1.817288)\,e^2/a_0=1.461752\,e^2/a_0=39.7763$ eV. With $\hbar^2/2m=e^2a_0/2$ the prefactor of (15) is $a_0^2/(2\times1.461752)$, and

$$W_1=\frac{1.394643\times0.292642+0.176122\times1.088250}{2\times1.461752}=\frac{0.408131+0.191665}{2.923504}=0.205163, \tag{34}$$

in agreement with the quadrature of $-\langle c|\phi_1\rangle_{\rm out}$. An in-sphere overlap of $0.2$ between a core and a partial wave that are exactly orthogonal over all space shows how far apart the two readings of (A) are for a semicore state. The two terms of (16) are $W_1P_1=0.205163\times0.187202=0.038407$ and $\langle c|\psi\rangle_{\rm out}=-0.036152$, so

$$S_{3p}=-0.036152+0.038407=+0.002255. \tag{35}$$

The tail formula (10) gives $2.25509\times10^{-3}$, and the direct integral of the core with the reconstructed function gives $0.002255088$. The third route, (21), gives $0.0896991\ \text{eV}/39.7763\ \text{eV}=2.25509\times10^{-3}$. The sign follows from (24): outside the sphere $u_{3p}$ is negative (one node), $\delta V$ is negative and $u$ is positive (two nodes). The naive estimate $\langle c|\psi\rangle_{\rm out}$ is 16 times too large and has the wrong sign, and the in-sphere term $W_1P_1$, which is essentially what a sharply truncated core would give, is 17 times too large.

The leaked norm is $Q_{\rm out}=9.1143\times10^{-3}$, and $\|\delta V\psi\|=6.4730$ eV. The bound (26) is $0.095469\times6.4730/39.7763=1.554\times10^{-2}$, seven times the actual overlap. It is loose because the tail is concentrated near $r_c$, where $\delta V$ starts from zero, whereas $\delta V\psi$ is concentrated farther out.

For the 2p core, $\kappa_c=6.1851/a_0$ against $1.9065/a_0$ for 3p, and on the sphere $u_c=2.15991\times10^{-5}$, $u_c'=-1.31837\times10^{-4}$. With $\varepsilon-\varepsilon_c=18.772162\,e^2/a_0=510.8166$ eV,

$$W_1=\frac{-1.83866\times10^{-4}-0.23505\times10^{-4}}{37.544324}=-5.5234\times10^{-6}. \tag{36}$$

The terms of (16) are $1.03315\times10^{-6}$ and $-1.03398\times10^{-6}$. Their sum, $-8.3\times10^{-10}$, formed from six-digit numbers, has lost most of its digits to the cancellation. The tail formula (10) performs the subtraction under the integral, with unrounded functions, and gives $-8.39592\times10^{-10}$, and (21) gives $-4.28877\times10^{-7}\ \text{eV}/510.8166\ \text{eV}=-8.3959\times10^{-10}$. The leaked norm is $3.8185\times10^{-11}$, close to the estimate $u_c^2/2\kappa_c=4.6652\times10^{-10}/12.3702=3.77\times10^{-11}$, and the bound (26) is $7.83\times10^{-8}$.

The estimate (25) can be tried on both cores. Near the sphere (33) has $n=2$ and $\gamma=-V_1\exp(2)/b^2=-0.3\times7.3891/6.25=-0.35468$ in units of $e^2/a_0^3$. In the same units $\kappa_c^2=2|\varepsilon_c|$, so the ratio is $2\gamma/(2\varepsilon_c^2)=\gamma/\varepsilon_c^2$. For 2p this is $-0.35468/365.87=-9.7\times10^{-4}$, against the computed $-8.39592\times10^{-10}/1.03315\times10^{-6}=-8.1\times10^{-4}$. For 3p it is $-0.35468/3.3025=-0.107$, against $2.25509\times10^{-3}/(-3.61519\times10^{-2})=-0.062$. The estimate has the right sign and order in both cases and is poorer for 3p, for which all of its approximations are worse: the decay length $1/\kappa_c=0.52\,a_0$ is not small against the lengths $b/2=1.25\,a_0$ and $u_1/u_1'=1.28\,a_0$ over which $\delta V/x^2$ and $u$ change, and $\varepsilon-\varepsilon_c$ is 20% below $|\varepsilon_c|$.

**The incomplete set.** The smooth valence function lies in the three-dimensional space of matching polynomials, of which the second set spans a plane that does not contain it. The projections are $P_1=0.231996$ and $P_2=-0.048374$; the valence energy lies $5.5$ eV below the lower reference energy, so the set has to extrapolate. The smooth function here is the fixed polynomial continuation of the exact state, not a self-consistent solution of the PAW equations, which (9) does not require.

For the 2p core, (9) gives $S=2.54600\times10^{-5}+2.04\times10^{-8}=2.54804\times10^{-5}$. Incompleteness inside the sphere dominates and exceeds the pure tail overlap by four orders of magnitude. For the deep core with this set, completeness and not confinement is the limiting assumption.

The 3p result is less expected: $S=-9.55544\times10^{-5}-2.27743\times10^{-3}=-2.37298\times10^{-3}$. The inner term is small, yet the outer term has changed from $+2.26\times10^{-3}$ to $-2.28\times10^{-3}$, although neither $\psi$ outside the sphere nor the core has changed. The reason lies in (15), by which the outer term of (9) equals $\langle c|\psi\rangle_{\rm out}+\sum_iW_iP_i$ with or without (B). The first piece is still $-3.61519\times10^{-2}$, so the second is $-2.27743\times10^{-3}+3.61519\times10^{-2}=3.38745\times10^{-2}$, which is 12% below the value $3.84070\times10^{-2}$ of the complete set. Because $S$ is the small remainder of a cancellation, this error is twice as large as $S$ itself. In terms of functions, the residual $\tilde\psi-\tilde\psi^1$ is orthogonal to every projector, since $\langle\tilde p_j|\tilde\psi-\tilde\psi^1\rangle=P_j-\sum_i\delta_{ji}P_i=0$, but these two conditions do not make it vanish, and it is largest at $r_c$. Its value and slope on the sphere are those of $\psi-\psi^1$ just outside, so conditions (22) are lost and the boundary term at $r_c$ in the derivation of (24) survives. This is not the only change. The partial waves of this set belong to energies $\varepsilon_i\neq\varepsilon$, so for $D=u-\sum_iP_iu_i$ the right side of (23) acquires the further source $-\sum_iP_i(\varepsilon_i-\varepsilon)u_i$, which by (15) adds $\sum_iP_iW_i(\varepsilon-\varepsilon_i)/(\varepsilon-\varepsilon_c)$ to the right side of (24). For the 3p core the boundary term is $-0.97\times10^{-3}$ and the source term $-3.56\times10^{-3}$; added to the environment term $+2.26\times10^{-3}$ they give the outer term $-2.28\times10^{-3}$ to rounding, and the source is the larger of the two. Both contributions are proportional to the core tail. The outer term of (9) still requires a tail, but it measures the environment alone only when (B) holds. For a semicore state, tail and incompleteness multiply, and a small in-sphere residual overlap is no evidence that the projector set is adequate. The near equality of the magnitudes $2.26\times10^{-3}$ and $2.28\times10^{-3}$ has no significance.

**A confined core.** Multiplying $u_{3p}$ by $[1-(r/r_c)^8]^2$ inside the sphere, setting it to zero outside and normalizing gives a core that obeys (C). The partial waves of the second set are orthogonalized to it as described after (17), and the smooth function is taken as $0.7\tilde\phi_1-0.4\tilde\phi_2$ inside, so that (B) holds. The overlap is then $2\times10^{-16}$, zero to rounding. Without the orthogonalization it is $0.124$. With orthogonalized waves but the smooth function of the exact state, which violates (B), it is $-2.5\times10^{-5}$. With (A) and (B) but the true tail, it is the $2.255\times10^{-3}$ of (35).

**A neighbouring sphere.** The spherical model has no second sphere, so a neighbour matrix element of (19) is evaluated separately. Atom $b$ is placed at $R_b\hat{\mathbf z}$ with $R_b=4.95\,a_0=2.6194$ Å, roughly the nearest-neighbour distance in bcc vanadium and larger than $2r_c$. Both orbitals are $p_z$, with $Y_{10}=\sqrt{3/4\pi}\cos\theta$. A point at distance $\rho$ from $b$ with direction cosine $\mu$ lies at $r=(R_b^2+\rho^2+2R_b\rho\mu)^{1/2}$ from $a$, with $\cos\theta=(R_b+\rho\mu)/r$. The volume element is $2\pi\rho^2d\rho\,d\mu$, the two harmonics supply $3/4\pi$, and with $\Delta u=u_1-\tilde u_1$ from the first set,

$$\langle c|\phi_1^b-\tilde\phi_1^b\rangle=\frac32\int_0^{r_c}d\rho\int_{-1}^{1}d\mu\;\rho\,\Delta u(\rho)\,\mu\;\frac{u_c(r)}{r}\,\frac{R_b+\rho\mu}{r}. \tag{37}$$

The result for the 3p core is $-7.92\times10^{-4}$. The core norm in the neighbouring sphere is $Q_b=1.4265\times10^{-4}$ and $\|\Delta u\|=0.69462$, so the bound (20) is $0.011944\times0.69462=8.30\times10^{-3}$. Multiplied by a projection of the size of $P_1$, the matrix element contributes $-7.9238\times10^{-4}\times0.187=-1.5\times10^{-4}$ for this neighbour on the axis of the orbital, a fifteenth of (35). With several neighbours the matrix elements depend on the bond direction and add with the phases of the $P_j^b$, so the sum has to be evaluated and cannot be assumed negligible.

**The relaxed 3p core.** In $V+\delta V$, with the potential held fixed, the 3p level moves by $-0.00826$ eV, of which $\langle c|\delta V|c\rangle=-0.00786$ eV is the first-order part. The relaxed core overlaps the reconstructed valence state by $2\times10^{-12}$, the numerical noise, and $-\langle c'-c|\psi\rangle=2.25509\times10^{-3}$ confirms (27). The relaxation has norm $\lambda=2.9496\times10^{-3}$, so the right side of (28) is $8.70\times10^{-6}$, of which this one valence state supplies $S^2=5.085\times10^{-6}$, or 58%. The energy (31) is $-5.085\times10^{-6}\times39.78\ \text{eV}=-2.0\times10^{-4}$ eV, about half of the difference $-0.00826+0.00786=-0.00040$ eV between the full and the first-order shift. The two are connected: expanding $c$ as for (28) gives $H_{cc}=\langle c'|c\rangle^2\varepsilon_c'+\sum_n|S_n|^2\varepsilon_n$, and with the normalization $\varepsilon_c'-H_{cc}=-\sum_n|S_n|^2(\varepsilon_n-\varepsilon_c')$. The left side is that difference, the term of this valence state is (31) to leading order, and the other states supply the rest.

In this model environment, which is not a quantitative description of solid vanadium, the frozen 3p core at $r_c=2.3\,a_0$ has an overlap of two parts in a thousand with the valence state considered, and the corresponding energy (31) is 0.2 meV in magnitude. These numbers belong to the chosen well and to a state with only 3.5% of its weight inside the sphere, and they should not be carried over to other environments. The estimate leaves out the self-consistent response of the core charge and any variation of $\delta V$ inside the sphere, both of which contribute to the frozen-core error. By (21), at fixed $\psi$ and $\varepsilon$ the overlap is linear in $\delta V$ where the tail lies, so a larger variation of the potential there raises it and raises the energy error (31) quadratically. Equation (19), evaluated for the system at hand, gives the overlap of the PAW state with the frozen core. It is no measure of the frozen-core error caused by $\delta V$ inside the sphere: for a confined core and complete projectors the overlap is zero by (8) whatever $\delta V$ is there, so this part of the error must be judged separately.

### What the numerical check tests

The numerical check below solves the radial equation by adaptive integration and compares every level with an independent finite-difference diagonalization (for example $-520.491$ against $-520.486$ eV for 2p, the difference coming mainly from the inner end of the latter's grid at $10^{-3}\,a_0$, where the function is set to zero). It verifies (A) and both equalities of (15) by quadrature for both cores and the partial waves of both sets. It builds $\psi$ from the map (2) and compares the direct integral $\langle c|\psi\rangle$ with (10), with the first term of (19) and, for the incomplete set, with (9), and it compares (10) with (21) and with the bound (26). The direct integral is a cancellation among much larger contributions and is tested to an absolute accuracy of a few times $10^{-8}$. For 2p with the complete set it therefore only confirms that the overlap is below this level (it prints $-1\times10^{-9}$), and the significant test is the relative agreement of (10) with (21). The program further checks (8) and the three counterexamples, the bound (20) and relation (27). The two-centre geometry of (37) is tested by computing $Q_b$ a second time around atom $a$: at radius $r$ the sphere $\Omega_b$ cuts out the cap $\cos\theta>\mu_0=(r^2+R_b^2-r_c^2)/2rR_b$, over which $|Y_{10}|^2$ integrates to $\tfrac32\int_{\mu_0}^1\mu^2d\mu=(1-\mu_0^3)/2$, so that $Q_b=\int_{R_b-r_c}^{R_b+r_c}u_c^2\,(1-\mu_0^3)/2\;dr$.

## Table of computed values

```
a0 = 0.529177 A, e^2/a0 = 27.21139 eV, hbar^2/2m = 3.80998 eV A^2
inputs: Z = 23, d = 1.0 a0, H = 3.6, r_c = 2.3 a0 = 1.2171 A
inputs: A = 0.3 e^2/a0 = 8.163 eV, b = 2.5 a0 = 1.3229 A
inputs: neighbour 4.95 a0 = 2.6194 A, eps_2 = 0.5 e^2/a0 = 13.606 eV
atomic 4p = -0.152258 e^2/a0 = -4.1432 eV (FD -4.1431 eV)
valence eps = -0.355536 e^2/a0 = -9.6746 eV (FD -9.6746 eV)
set A: P_1 = 0.187202, |P_2| = 6e-13; <psi|psi>_in = 0.035045
set B: P_1 = 0.231996, P_2 = -0.048374
phi_1(r_c) = 1.394643 a0^-1/2, phi_1'(r_c) = 1.088250 a0^-3/2
||dV psi|| = 0.237879 e^2/a0 = 6.4730 eV
2p: eps_c = -19.127698 e^2/a0 = -520.4912 eV (FD -520.486 eV)
2p: kappa = 6.1851 1/a0, eps-eps_c = 510.8166 eV, Q_out = 3.8185e-11
2p: u_c(r_c) = 2.15991e-05 a0^-1/2, u_c'(r_c) = -1.31837e-04 a0^-3/2
2p: W_1 = -5.52335e-06, quadrature -<c|phi_1>_out = -5.52335e-06
2p: <c|psi>_out = 1.03315e-06, W_1 P_1 = -1.03398e-06
2p: S tail = -8.39592e-10, S direct = -0.000000001
2p: <c|dV|psi> = -4.28877e-07 eV, ratio S = -8.39592e-10, bound 7.830e-08
2p set B: S = 2.54804e-05, in = 2.54600e-05, out = 2.04249e-08
3p: eps_c = -1.817288 e^2/a0 = -49.4509 eV (FD -49.450 eV)
3p: kappa = 1.9065 1/a0, eps-eps_c = 39.7763 eV, Q_out = 9.1143e-03
3p: u_c(r_c) = -1.76122e-01 a0^-1/2, u_c'(r_c) = 2.92642e-01 a0^-3/2
3p: W_1 = 2.05163e-01, quadrature -<c|phi_1>_out = 2.05163e-01
3p: <c|psi>_out = -3.61519e-02, W_1 P_1 = 3.84070e-02
3p: S tail = 2.25509e-03, S direct = 0.002255088
3p: <c|dV|psi> = 8.96991e-02 eV, ratio S = 2.25509e-03, bound 1.554e-02
3p set B: S = -2.37298e-03, in = -9.55544e-05, out = -2.27743e-03
confined core, P = (0.7, -0.4): |S| = 2e-16 with A, B, C
A dropped: S = 1.2423e-01; B dropped: S = -2.5008e-05; C dropped: S = 2.2551e-03
neighbour: Q_b = 1.4265e-04, ||phi_1 - smooth phi_1|| = 0.69462
neighbour: <3p|phi^b - smooth phi^b> = -7.9238e-04, bound 8.296e-03
relaxed 3p: shift = -0.00826 eV, first order -0.00786 eV
relaxed 3p: |<c_rel|psi>| = 2e-12, ||c_rel - c|| = 2.9496e-03
relaxed 3p: -<c_rel - c|psi> = 2.25509e-03, S^2 = 5.085e-06
```
